# Spin polarisation of thermionic current from a ferromagnetic contact: a program that tests the result

```python
"""Spin polarisation of thermionic current from a ferromagnet into a 2D channel.

Result under test: P = (J_up - J_dn)/(J_up + J_dn) = tanh(Delta/(2 k T)),
where Delta = phi_dn - phi_up is the difference of the spin-resolved barriers,
J_up and J_dn are currents per contact width, and both prefactors are equal.
Currents are computed by quadrature over wave vectors and compared with closed
forms. Neglected effects are then sized: degeneracy, bias, unequal prefactors,
spin-valley splitting, tunnelling and spin accumulation in the channel.
Energies are in eV, masses in units of the free-electron mass, fields in MV/cm.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import spsolve

q, hbar, h, m0, kB = const.e, const.hbar, const.h, const.m_e, const.k
T0 = 300.0
phi_mean = 0.150
delta = 0.020
mass = 0.5
valleys = 2
phi_up, phi_dn = phi_mean - delta / 2, phi_mean + delta / 2


def thermal(T):
    return kB * T / q


def polarisation(up, dn):
    return (up - dn) / (up + dn)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


def emission(phi, T=T0, m=mass, mu=0.0, fermi=True):
    """One-spin current per width (A/m): sum of q v_x f over k_x > 0."""
    x, wx = gauss(0.0, 8.0, 80)
    y, wy = gauss(-8.0, 8.0, 120)
    k_unit = np.sqrt(2 * m * m0 * kB * T) / hbar
    reduced = (phi - mu) / thermal(T) + x[:, None]**2 + y[None, :]**2
    occupation = expit(-reduced) if fermi else np.exp(-reduced)
    velocity = hbar * k_unit * x / (m * m0)
    total = (wx * velocity) @ occupation @ wy
    return q * valleys * k_unit**2 * total / (2 * np.pi)**2


def closed_form(phi, T=T0, m=mass):
    prefactor = q * valleys * np.sqrt(2 * np.pi * m * m0) * (kB * T)**1.5 / h**2
    return prefactor * np.exp(-phi / thermal(T))


def injection(phi, field, T=T0):
    """One-spin current (A/m) with WKB tunnelling through a triangular barrier.

    field = 0 switches tunnelling off; the channel side is taken as empty.
    """
    kt = thermal(T)
    bottom = -0.9
    s = np.linspace(0.0, np.sqrt(-bottom / kt + 40.0), 1500)
    ds = s[1] - s[0]
    weights = np.full(s.size, ds)
    weights[[0, -1]] = ds / 2
    k_unit = np.sqrt(2 * mass * m0 * kB * T) / hbar

    def transverse_sum(energy):
        occupation = expit(-(energy[:, None] / kt + s[None, :]**2))
        return 2 * k_unit * (occupation @ weights) / (2 * np.pi)

    e_above, w_above = gauss(phi, phi + 40 * kt, 300)
    total = w_above @ transverse_sum(e_above)
    if field > 0:
        e_below, w_below = gauss(bottom, phi, 500)
        depth = (phi - e_below) * q
        force = q * field * 1e8
        action = 4 * np.sqrt(2 * mass * m0) * depth**1.5 / (3 * hbar * force)
        total += w_below @ (np.exp(-action) * transverse_sum(e_below))
    return q * valleys * total * q / (2 * np.pi * hbar)


# Spin currents and polarisation with Boltzmann occupation
kt = thermal(T0)
j_up, j_dn = emission(phi_up, fermi=False), emission(phi_dn, fermi=False)
for phi, value in ((phi_up, j_up), (phi_dn, j_dn)):
    assert abs(value / closed_form(phi) - 1) < 1e-9
p_formula = np.tanh(delta / (2 * kt))
p_numeric = polarisation(j_up, j_dn)
assert abs(p_numeric - p_formula) < 1e-9
assert abs(p_formula - 0.37) < 0.005
print(f"mean barrier {phi_mean*1e3:.0f} meV, splitting {delta*1e3:.0f} meV")
print(f"mass {mass:.2f} m0, valleys {valleys}, temperature {T0:.0f} K")
print(f"barriers up, down: {phi_up*1e3:.0f}, {phi_dn*1e3:.0f} meV")
print(f"thermal energy kT: {kt*1e3:.3f} meV")
print(f"prefactor per spin: {closed_form(0.0):.1f} uA/um")
print(f"current up, down: {j_up:.3f}, {j_dn:.3f} uA/um")
print(f"current ratio up/down: {j_up/j_dn:.4f}")
print(f"linear estimate Delta/2kT: {delta/(2*kt):.4f}")
print(f"polarisation, k-space quadrature: {p_numeric:.4f}")
print(f"polarisation, tanh formula: {p_formula:.4f} = {100*p_formula:.1f} %")

# Sensitivity to the splitting
step = 1e-4
p_more = polarisation(emission(phi_up - step / 2, fermi=False),
                      emission(phi_dn + step / 2, fermi=False))
p_less = polarisation(emission(phi_up + step / 2, fermi=False),
                      emission(phi_dn - step / 2, fermi=False))
slope = (p_more - p_less) / (2 * step)
assert abs(slope / ((1 - p_formula**2) / (2 * kt)) - 1) < 1e-4
print(f"change of P per meV of splitting: {slope*1e-3:.4f}")
for T in (77.0, 200.0, 400.0):
    p_T = polarisation(emission(phi_up, T, fermi=False),
                       emission(phi_dn, T, fermi=False))
    assert abs(p_T - np.tanh(delta / (2 * thermal(T)))) < 1e-9
    print(f"thermionic P at {T:.0f} K: {p_T:.4f}")

# Barrier read from an Arrhenius plot of the total current
logs, betas = [], []
for T in (T0 - 1, T0 + 1):
    total = emission(phi_up, T, fermi=False) + emission(phi_dn, T, fermi=False)
    logs.append(np.log(total / T**1.5))
    betas.append(1 / thermal(T))
phi_arrhenius = -(logs[1] - logs[0]) / (betas[1] - betas[0])
assert abs(phi_arrhenius - (phi_mean - p_formula * delta / 2)) < 1e-6
print(f"Arrhenius barrier of total current: {phi_arrhenius*1e3:.2f} meV")

# Fermi occupation and finite bias
p_fermi = polarisation(emission(phi_up), emission(phi_dn))
assert abs(p_fermi - p_formula) < 0.002
print(f"P with Fermi occupation, channel empty: {p_fermi:.4f}")
for bias in (-0.10, 0.05):
    net = [emission(p, mu=bias) - emission(p) for p in (phi_up, phi_dn)]
    p_bias = polarisation(*net)
    assert abs(p_bias - p_formula) < 0.005
    print(f"P with Fermi occupation at bias {bias*1e3:+.0f} mV: {p_bias:.4f}")

# Spin-valley splitting: each spin has one raised and one lowered valley
split = 0.003
pair = [0.5 * (emission(p + split / 2, fermi=False)
               + emission(p - split / 2, fermi=False)) for p in (phi_up, phi_dn)]
assert abs(polarisation(*pair) - p_formula) < 1e-9
print(f"spin-valley splitting {split*1e3:.0f} meV: current factor "
      f"{pair[0]/j_up:.5f}, P {polarisation(*pair):.4f}")

# Unequal prefactors, produced by unequal masses (prefactor goes as sqrt(m))
ratio = 0.8
p_ratio = polarisation(emission(phi_up, m=mass * ratio**2, fermi=False), j_dn)
assert abs(p_ratio - np.tanh(delta / (2 * kt) + 0.5 * np.log(ratio))) < 1e-9
ratio_zero = np.exp(-delta / kt)
p_zero = polarisation(emission(phi_up, m=mass * ratio_zero**2, fermi=False), j_dn)
assert abs(p_zero) < 1e-9
print(f"P for prefactor ratio up/down {ratio:.1f}: {p_ratio:.4f}")
print(f"prefactor ratio up/down that cancels P: {ratio_zero:.3f}")

# Tunnelling below the barrier top
assert abs(injection(phi_up, 0.0) / emission(phi_up) - 1) < 1e-6
p_field = {}
for field in (0.1, 0.5, 1.0):
    up, dn = injection(phi_up, field), injection(phi_dn, field)
    p_field[field] = polarisation(up, dn)
    gain = (up + dn) / (emission(phi_up) + emission(phi_dn))
    print(f"tunnelling at {field:.1f} MV/cm: current factor {gain:.2f}, "
          f"P {p_field[field]:.4f}")
assert abs(p_field[0.1] - p_formula) < 0.003
assert p_field[1.0] < p_field[0.5] < p_formula
assert p_formula - p_field[1.0] > 0.05
cold = [injection(p, 0.1, 77.0) for p in (phi_up, phi_dn)]
cold_gain = sum(cold) / (emission(phi_up, 77.0) + emission(phi_dn, 77.0))
assert polarisation(*cold) < np.tanh(delta / (2 * thermal(77.0)))
print(f"tunnelling at 0.1 MV/cm and 77 K: current factor {cold_gain:.2f}, "
      f"P {polarisation(*cold):.4f}")
eps_r = 4.0
lowering = np.sqrt(q * 0.1e8 / (4 * np.pi * const.epsilon_0 * eps_r))
print(f"bulk image lowering, 0.1 MV/cm, permittivity {eps_r:.0f}: "
      f"{lowering*1e3:.0f} meV")

# Spin accumulation near zero bias, contact conductances in 1/(kOhm um)
dv = 1e-4
conductance = []
for phi in (phi_up, phi_dn):
    g = (emission(phi, mu=dv) - emission(phi, mu=-dv)) / (2 * dv)
    assert abs(g / (closed_form(phi) / kt) - 1) < 5e-3
    conductance.append(g * 1e-3)
g_total = sum(conductance)
p_contact = polarisation(*conductance)
sheet = 20.0          # kOhm per square
spin_length = 0.1     # um


def ladder_polarisation(g_contact, cells=2000, lengths=20.0):
    """Two resistor chains joined by spin-flip rungs, far end grounded."""
    dx = lengths * spin_length / cells
    link = 1 / (2 * sheet * dx)
    rung = dx / (4 * sheet * spin_length**2)
    matrix = lil_matrix((2 * cells, 2 * cells))
    source = np.zeros(2 * cells)
    for j in range(cells):
        flip = rung / 2 if j == 0 else rung
        for s in (0, 1):
            row = 2 * j + s
            left = g_contact[s] if j == 0 else link
            matrix[row, row] = left + link + flip
            matrix[row, 2 * j + 1 - s] = -flip
            if j > 0:
                matrix[row, row - 2] = -link
            else:
                source[row] = g_contact[s]
            if j < cells - 1:
                matrix[row, row + 2] = -link
    potential = spsolve(matrix.tocsr(), source)
    currents = [g_contact[s] * (1 - potential[s]) for s in (0, 1)]
    return polarisation(*currents)


p_ladder = ladder_polarisation(conductance)
spin_resistance = sheet * spin_length
p_accumulated = p_contact / (1 + spin_resistance * g_total * (1 - p_contact**2))
assert abs(p_ladder / p_accumulated - 1) < 1e-4
print(f"sheet resistance {sheet:.0f} kOhm/sq, spin length {spin_length:.1f} um")
print(f"contact resistance near zero bias: {1/g_total:.2f} kOhm um")
print(f"channel spin resistance: {spin_resistance:.2f} kOhm um")
print(f"P with spin accumulation, formula: {p_accumulated:.4f}")
print(f"P with spin accumulation, resistor ladder: {p_ladder:.4f}")

print("checks complete")
```

Running it gives:

```
mean barrier 150 meV, splitting 20 meV
mass 0.50 m0, valleys 2, temperature 300 K
barriers up, down: 140, 160 meV
thermal energy kT: 25.852 meV
prefactor per spin: 329.1 uA/um
current up, down: 1.464, 0.675 uA/um
current ratio up/down: 2.1676
linear estimate Delta/2kT: 0.3868
polarisation, k-space quadrature: 0.3686
polarisation, tanh formula: 0.3686 = 36.9 %
change of P per meV of splitting: 0.0167
thermionic P at 77 K: 0.9064
thermionic P at 200 K: 0.5228
thermionic P at 400 K: 0.2822
Arrhenius barrier of total current: 146.31 meV
P with Fermi occupation, channel empty: 0.3682
P with Fermi occupation at bias -100 mV: 0.3682
P with Fermi occupation at bias +50 mV: 0.3658
spin-valley splitting 3 meV: current factor 1.00168, P 0.3686
P for prefactor ratio up/down 0.8: 0.2685
prefactor ratio up/down that cancels P: 0.461
tunnelling at 0.1 MV/cm: current factor 1.92, P 0.3677
tunnelling at 0.5 MV/cm: current factor 12.10, P 0.3389
tunnelling at 1.0 MV/cm: current factor 65.03, P 0.2526
tunnelling at 0.1 MV/cm and 77 K: current factor 78.33, P 0.9064
bulk image lowering, 0.1 MV/cm, permittivity 4: 60 meV
sheet resistance 20 kOhm/sq, spin length 0.1 um
contact resistance near zero bias: 12.12 kOhm um
channel spin resistance: 2.00 kOhm um
P with spin accumulation, formula: 0.3219
P with spin accumulation, resistor ladder: 0.3219
checks complete
```
